# Linear Programming for Ni-Pt-Si Phase Competition and Chemical Potentials: verification in Python

```python
"""
Result under test: the phase mixture competing with a Ni-Pt-Si candidate is
    V(x) = min sum_j e_j f_j,  sum_j x_ij f_j = x_i,  f_j >= 0,
its distance from the hull is D = e_c - V, and the equality multipliers mu_i
are the elemental chemical potentials (a range when the dual is not unique).
x_ij: atomic fraction of element i in phase j; e_j: formation energy per atom;
f_j: fraction of all atoms held by phase j; e_c: candidate energy per atom.
Energies are in eV and refer to elemental Ni, Pt and Si.
The phase energies are rough, rounded model inputs.
"""
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import linprog
from scipy.special import xlogy

ELEMENTS = ("Ni", "Pt", "Si")
PHASES = {
    "Ni": ((1, 0, 0), 0.0), "Pt": ((0, 1, 0), 0.0), "Si": ((0, 0, 1), 0.0),
    "Ni3Pt": ((3, 1, 0), -0.07), "NiPt": ((1, 1, 0), -0.10),
    "NiPt3": ((1, 3, 0), -0.06), "Ni3Si": ((3, 0, 1), -0.38),
    "Ni2Si": ((2, 0, 1), -0.48), "NiSi": ((1, 0, 1), -0.45),
    "NiSi2": ((1, 0, 2), -0.31), "Pt3Si": ((0, 3, 1), -0.46),
    "Pt2Si": ((0, 2, 1), -0.58), "PtSi": ((0, 1, 1), -0.60),
}
names = list(PHASES)
counts = np.array([PHASES[p][0] for p in names], float).T
atoms_per_formula = counts.sum(axis=0)
X = counts / atoms_per_formula
e = np.array([PHASES[p][1] for p in names])


def solve_mixture(matrix, energies, amounts):
    """Energy, phase amounts and multipliers from the linear programme."""
    r = linprog(energies, A_eq=matrix, b_eq=amounts, bounds=(0, None),
                method="highs")
    assert r.status == 0, r.message
    return r.fun, r.x, r.eqlin.marginals


def enumerated_energy(matrix, energies, amounts):
    """Lowest energy over every admissible phase triple, without an LP."""
    triples = np.array(list(combinations(range(matrix.shape[1]), 3)))
    blocks = matrix[:, triples].transpose(1, 0, 2)
    keep = np.abs(np.linalg.det(blocks)) > 1e-9
    triples, blocks = triples[keep], blocks[keep]
    parts = np.linalg.inv(blocks) @ np.asarray(amounts, float)
    allowed = np.all(parts > -1e-10, axis=1)
    return np.min(np.sum(parts * energies[triples], axis=1)[allowed])


def potential_range(matrix, energies, fractions):
    """Smallest and largest mu_i over all optimal multipliers."""
    present = fractions > 1e-9
    limits = []
    for i in range(3):
        pair = []
        for sign in (1, -1):
            cost = np.zeros(3)
            cost[i] = sign
            r = linprog(cost, A_ub=matrix.T, b_ub=energies,
                        A_eq=matrix[:, present].T, b_eq=energies[present],
                        bounds=(None, None), method="highs")
            assert r.status == 0, r.message
            pair.append(r.x[i])
        limits.append(pair)
    return np.array(limits)


def least_lift(matrix, energies, x, energy):
    """Least uniform lift of competitors allowing a plane through candidate."""
    a_ub = np.column_stack((matrix.T, -np.ones(matrix.shape[1])))
    r = linprog([0, 0, 0, 1], A_ub=a_ub, b_ub=energies,
                A_eq=[np.append(x, 0.0)], b_eq=[energy],
                bounds=(None, None), method="highs")
    assert r.status == 0, r.message
    return r.fun


# Random energies and compositions: LP against enumeration and its slopes.
rng = np.random.default_rng(12)
largest_energy_error = largest_slope_error = 0.0
for _ in range(100):
    trial_e = np.r_[np.zeros(3), rng.uniform(-0.7, 0.0, len(e) - 3)]
    trial_x = rng.dirichlet(np.ones(3) * 3)
    value, fractions, mu = solve_mixture(X, trial_e, trial_x)
    error = abs(value - enumerated_energy(X, trial_e, trial_x))
    largest_energy_error = max(largest_energy_error, error)
    step = 1e-6
    slopes = np.array([
        (enumerated_energy(X, trial_e, trial_x + step * unit)
         - enumerated_energy(X, trial_e, trial_x - step * unit)) / (2 * step)
        for unit in np.eye(3)])
    largest_slope_error = max(largest_slope_error, np.max(abs(slopes - mu)))
    assert np.count_nonzero(fractions > 1e-9) <= 3
    assert np.all(X.T @ mu <= trial_e + 1e-6)
    assert np.max(abs(fractions * (trial_e - X.T @ mu))) < 1e-6
assert largest_energy_error < 1e-7
assert largest_slope_error < 1e-5

# Ordered candidate inside a three-phase triangle.
count_a = np.array([3.0, 1.0, 3.0])
x_a, e_a = count_a / count_a.sum(), -0.49
V_a, f_a, mu_a = solve_mixture(X, e, x_a)
D_a = e_a - V_a
range_a = potential_range(X, e, f_a)
assert abs(V_a - enumerated_energy(X, e, x_a)) < 1e-8
assert np.max(range_a[:, 1] - range_a[:, 0]) < 1e-6
for j in range(len(e)):
    change = np.zeros(len(e))
    change[j] = 1e-5
    slope = (enumerated_energy(X, e + change, x_a)
             - enumerated_energy(X, e - change, x_a)) / 2e-5
    assert abs(slope - f_a[j]) < 1e-6
shift = np.array([-5.0, -6.0, -4.0])
V_shift, f_shift, mu_shift = solve_mixture(X, e + X.T @ shift, x_a)
assert np.allclose(f_shift, f_a, atol=1e-7)
assert np.allclose(mu_shift, mu_a + shift, atol=1e-6)
assert abs(e_a + x_a @ shift - V_shift - D_a) < 1e-7

# Film composition on a tie-line: multipliers form a range.
count_b = np.array([9.0, 1.0, 10.0])
x_b, e_b = count_b / count_b.sum(), -0.46
V_b, f_b, mu_b = solve_mixture(X, e, x_b)
D_b = e_b - V_b
range_b = potential_range(X, e, f_b)
base = enumerated_energy(X, e, x_b)
assert abs(V_b - base) < 1e-8
for i, unit in enumerate(np.eye(3)):
    h = 1e-4
    right = (enumerated_energy(X, e, x_b + h * unit) - base) / h
    left = (base - enumerated_energy(X, e, x_b - h * unit)) / h
    assert np.allclose(range_b[i], [left, right], atol=1e-6)
    assert right - left > 0.01

# A stable compound must be judged with itself removed from the list.
others = np.array([p != "NiSi" for p in names])
j_nisi = names.index("NiSi")
x_n, e_n = X[:, j_nisi], e[j_nisi]
V_n, f_n, mu_n = solve_mixture(X[:, others], e[others], x_n)
D_n = e_n - V_n
assert abs(V_n - enumerated_energy(X[:, others], e[others], x_n)) < 1e-8
for matrix, energies, x, energy, distance in (
        (X, e, x_a, e_a, D_a), (X, e, x_b, e_b, D_b),
        (X[:, others], e[others], x_n, e_n, D_n)):
    assert abs(least_lift(matrix, energies, x, energy) - distance) < 1e-6
assert D_n < 0 < D_b
# With no Pt in the compound, mu_Pt can fall without limit.
lowered = mu_n.copy()
lowered[1] = -100.0
assert np.all(X[:, others].T @ lowered <= e[others] + 1e-6)
assert abs(lowered @ x_n - V_n) < 1e-6

# Silicon reservoir at mu_Si = 0: only the metals are conserved.
not_si = np.array([p != "Si" for p in names])
open_names = [p for p in names if p != "Si"]
metals = np.array([0.9, 0.1])
phi, f_open, _ = solve_mixture(X[:2, not_si], e[not_si], metals)
excess = enumerated_energy(X, e, np.array([0.9, 0.1, 21.0]))
assert abs(phi - excess) < 1e-7
drive_open = 2 * e_b - phi
si_uptake = X[2, not_si] @ f_open - 1.0
drive_nisi = 2 * e_n - 3 * e[names.index("NiSi2")]

# Regular solution of NiSi and PtSi, energies per metal atom.
kB = const.k / const.e
T, y = 800.0, 0.1
omega = 2 * D_b / (y * (1 - y))
T_binodal = omega * (1 - 2 * y) / (kB * np.log((1 - y) / y))
T_critical = omega / (2 * kB)
grid = np.r_[0.0, (np.arange(200) + 0.5) * 0.005, 1.0]
solution_matrix = np.vstack((1 - grid, grid))


def solution_mixture(temperature):
    free = (2 * e_n * (1 - grid) + 2 * e[names.index("PtSi")] * grid
            + omega * grid * (1 - grid)
            + kB * temperature * (xlogy(grid, grid)
                                  + xlogy(1 - grid, 1 - grid)))
    return solve_mixture(solution_matrix, free, [1 - y, y])


def composition_span(temperature):
    support = grid[solution_mixture(temperature)[1] > 1e-7]
    return np.ptp(support)


assert composition_span(T_binodal - 20) > 0.5
assert composition_span(T_binodal + 20) < 0.02
mu_unit = 2 * e_n + omega * y**2 + kB * T * np.log(1 - y)
assert abs(mu_unit - solution_mixture(T)[2][0]) < 5e-5
drive_solution = mu_unit - 3 * e[names.index("NiSi2")]

# Sizes of neglected effects, using rough film parameters.
mixing = -0.5 * kB * T * (xlogy(y, y) + xlogy(1 - y, 1 - y))
log_frequency_shift = 0.01
vibration = 3 * kB * T * log_frequency_shift
thickness_nm, volume_A3, interface_J_m2 = 20.0, 12.0, 1.0
volume_m3 = volume_A3 * 1e-30
interface = interface_J_m2 * volume_m3 / (thickness_nm * 1e-9) / const.e
stress_GPa, modulus_GPa = 1.0, 200.0
elastic = (stress_GPa * 1e9)**2 / (modulus_GPa * 1e9) * volume_m3 / const.e
# Equal biaxial stress: energy density = stress^2 / biaxial modulus.
input_error = 0.02
for _ in range(200):
    noise = rng.uniform(-input_error, input_error, len(e))
    candidate_noise = rng.uniform(-input_error, input_error)
    new_D = e_b + candidate_noise - enumerated_energy(X, e + noise, x_b)
    assert abs(new_D - D_b) <= 2 * input_error + 1e-9
reaction_error = 5 * input_error  # two atoms of NiSi, three of NiSi2
x_missing = np.array([0.6, 0.0, 0.4])
missing_depth = 0.01
e_missing = enumerated_energy(X, e, x_missing) - missing_depth
V_more, _, _ = solve_mixture(np.column_stack((X, x_missing)),
                             np.append(e, e_missing), x_a)
missing_effect = V_a - V_more
assert missing_effect > 0


def mixture_text(phase_names, fractions):
    return ", ".join(f"{p} {v:.4f}" for p, v in zip(phase_names, fractions)
                     if v > 1e-8)


hartree = const.physical_constants["Hartree energy in eV"][0]
print("Rough input formation energies, eV/atom:")
for start in range(3, len(names), 5):
    print("  " + ", ".join(f"{p} {v:.2f}" for p, v in
                          zip(names[start:start + 5], e[start:start + 5])))
print(f"LP minus enumeration, largest: {largest_energy_error:.1e} eV/atom")
print(f"Multiplier minus slope, largest: {largest_slope_error:.1e} eV")
print(f"Ni3PtSi3 input energy: {e_a:.4f} eV/atom")
print("Ni3PtSi3 mixture, atom fractions:", mixture_text(names, f_a))
print("Ni3PtSi3 mixture, formula units:",
      mixture_text(names, f_a * count_a.sum() / atoms_per_formula))
print(f"Ni3PtSi3 hull energy: {V_a:.5f} eV/atom")
print(f"Ni3PtSi3 above hull: {D_a:.5f} eV/atom = {D_a/hartree:.3e} hartree/atom")
for name, value in zip(ELEMENTS, mu_a):
    print(f"Ni3PtSi3 mu_{name}: {value:.4f} eV")
print(f"Ni9PtSi10 input energy: {e_b:.4f} eV/atom")
print("Ni9PtSi10 mixture, atom fractions:", mixture_text(names, f_b))
print(f"Ni9PtSi10 hull energy: {V_b:.5f} eV/atom")
print(f"Ni9PtSi10 above hull: {D_b:.5f} eV/atom = {D_b/hartree:.3e} hartree/atom")
for name, pair, one in zip(ELEMENTS, range_b, mu_b):
    print(f"Ni9PtSi10 mu_{name}: {pair[0]:.4f} to {pair[1]:.4f} eV;"
          f" solver gave {one:.4f} eV")
print("NiSi competitors, atom fractions:",
      mixture_text(np.array(names)[others], f_n))
print(f"NiSi competing hull: {V_n:.4f} eV/atom; D: {D_n:.4f} eV/atom")
print("Film on Si, atoms in products per metal:",
      mixture_text(open_names, f_open))
print(f"Film on Si, silicon uptake: {si_uptake:.3f} atoms per metal atom")
print(f"Film on Si, energy released: {drive_open:.4f} eV per metal atom")
print(f"NiSi + Si to NiSi2, energy released: {drive_nisi:.4f} eV per Ni")
print(f"Temperature: {T:.0f} K; Pt share of metal: {y:.2f}")
print(f"Regular-solution parameter: {omega:.4f} eV per metal atom")
print(f"Binodal at this Pt share: {T_binodal:.0f} K; critical: {T_critical:.0f} K")
print(f"First NiSi2 from solution, drive at T: {drive_solution:.4f} eV per Ni")
print(f"Mixing entropy term T*S: {mixing:.5f} eV/atom")
print(f"Vibrational term for {100*log_frequency_shift:.0f}% log-frequency shift:"
      f" {vibration:.5f} eV/atom")
print(f"Film thickness: {thickness_nm:.0f} nm; volume: {volume_A3:.0f} A^3/atom")
print(f"Interface term for {interface_J_m2:.1f} J/m^2: {interface:.5f} eV/atom")
print(f"Elastic term, {stress_GPa:.1f} GPa stress, {modulus_GPa:.0f} GPa"
      f" biaxial modulus: {elastic:.6f} eV/atom")
print(f"Assumed error of each phase energy: {input_error:.3f} eV/atom")
print(f"Resulting worst error of D: {2*input_error:.3f} eV/atom")
print(f"Worst error of NiSi2 reaction: {reaction_error:.3f} eV per Ni")
print(f"Omitted Ni3Si2, assumed depth below tie-line: {missing_depth:.3f} eV/atom")
print(f"Its increase of D for Ni3PtSi3: {missing_effect:.5f} eV/atom")
print("checks complete")
```

Output:

```
Rough input formation energies, eV/atom:
  Ni3Pt -0.07, NiPt -0.10, NiPt3 -0.06, Ni3Si -0.38, Ni2Si -0.48
  NiSi -0.45, NiSi2 -0.31, Pt3Si -0.46, Pt2Si -0.58, PtSi -0.60
LP minus enumeration, largest: 7.2e-16 eV/atom
Multiplier minus slope, largest: 1.2e-10 eV
Ni3PtSi3 input energy: -0.4900 eV/atom
Ni3PtSi3 mixture, atom fractions: Ni2Si 0.4286, NiSi 0.2857, PtSi 0.2857
Ni3PtSi3 mixture, formula units: Ni2Si 1.0000, NiSi 1.0000, PtSi 1.0000
Ni3PtSi3 hull energy: -0.50571 eV/atom
Ni3PtSi3 above hull: 0.01571 eV/atom = 5.775e-04 hartree/atom
Ni3PtSi3 mu_Ni: -0.5400 eV
Ni3PtSi3 mu_Pt: -0.8400 eV
Ni3PtSi3 mu_Si: -0.3600 eV
Ni9PtSi10 input energy: -0.4600 eV/atom
Ni9PtSi10 mixture, atom fractions: NiSi 0.9000, PtSi 0.1000
Ni9PtSi10 hull energy: -0.46500 eV/atom
Ni9PtSi10 above hull: 0.00500 eV/atom = 1.837e-04 hartree/atom
Ni9PtSi10 mu_Ni: -0.8700 to -0.5400 eV; solver gave -0.8700 eV
Ni9PtSi10 mu_Pt: -1.1700 to -0.8400 eV; solver gave -1.1700 eV
Ni9PtSi10 mu_Si: -0.3600 to -0.0300 eV; solver gave -0.0300 eV
NiSi competitors, atom fractions: Ni2Si 0.5000, NiSi2 0.5000
NiSi competing hull: -0.3950 eV/atom; D: -0.0550 eV/atom
Film on Si, atoms in products per metal: NiSi2 2.7000, PtSi 0.2000
Film on Si, silicon uptake: 0.900 atoms per metal atom
Film on Si, energy released: 0.0370 eV per metal atom
NiSi + Si to NiSi2, energy released: 0.0300 eV per Ni
Temperature: 800 K; Pt share of metal: 0.10
Regular-solution parameter: 0.1111 eV per metal atom
Binodal at this Pt share: 469 K; critical: 645 K
First NiSi2 from solution, drive at T: 0.0238 eV per Ni
Mixing entropy term T*S: 0.01121 eV/atom
Vibrational term for 1% log-frequency shift: 0.00207 eV/atom
Film thickness: 20 nm; volume: 12 A^3/atom
Interface term for 1.0 J/m^2: 0.00374 eV/atom
Elastic term, 1.0 GPa stress, 200 GPa biaxial modulus: 0.000374 eV/atom
Assumed error of each phase energy: 0.020 eV/atom
Resulting worst error of D: 0.040 eV/atom
Worst error of NiSi2 reaction: 0.100 eV per Ni
Omitted Ni3Si2, assumed depth below tie-line: 0.010 eV/atom
Its increase of D for Ni3PtSi3: 0.00714 eV/atom
checks complete
```
